\section*{Where do the 15/4 and the 1/4 in the surface charge of a Kane band come from?}

\begin{quote}
I am modelling the electron inversion layer of an ideal MOS capacitor on Hg$_{1-y}$Cd$_y$Te, with $y$ = 0.2, at 77 K. My conduction band obeys $E(1+\alpha E)=\frac{1}{2}\frac{\hbar^2k^2}{m}$. To first order in $\alpha$ I am told to use
\begin{equation}
\frac{\epsilon \mathcal{E}_s^2}{2}=k_BT\,N_c\left[F_{3/2}(\eta_s)+\frac{15}{4}\,\alpha k_BT\,F_{5/2}(\eta_s)\right],
\end{equation}
and, for a degenerate layer on the linear part of the band, $\epsilon\mathcal{E}_s^2/2=n_s(E_F-E_c)_s/4$. Is there a minimal model in which I can see both?
\end{quote}

\subsection*{Answer}

Yes: two basis functions per spin are enough. Both formulas are limits of one statement, that $\epsilon\mathcal{E}_s^2/2$ equals the electron pressure at the surface.

\textbf{Conventions.} $E$ is measured from the band edge $E_c$, $u=E_F-E_c(x)$, $\eta=u/k_BT$, and $x$ points into the semiconductor. $F_j$ carries the prefactor $1/\Gamma(j+1)$, and $N_c=2(mk_BT/2\pi\hbar^2)^{3/2}$. I count electron charge alone (no acceptor or hole charge), use the local bulk density of states, and let field and electron density vanish deep inside.

\textbf{Field and pressure.} The field is $\mathcal{E}=-u'/q$, and Poisson's equation reads $u''=q^2n/\epsilon$. Multiplying by $u'$ and integrating from the depth to the surface gives
\begin{equation}
\frac{\epsilon \mathcal{E}_s^2}{2}=\int_{-\infty}^{u_s} n\,du\equiv P(u_s),\qquad
P=\frac{1}{3\pi^2}\int_0^\infty \frac{k(E)^3\,dE}{1+e^{(E-u)/k_BT}} .
\end{equation}
The second form holds because its derivative with respect to $u$ is $n$, after one integration by parts. At $T=0$ the lower limit becomes $u=0$. The surface charge is $Q_s=-\epsilon\mathcal{E}_s$, so $|Q_s|=\sqrt{2\epsilon P}$.

\textbf{The model.} Couple one s-like and one p-like function with strength $\lambda k$ across a gap $E_g$:
\begin{equation}
H=\begin{pmatrix}0&\lambda k\\\lambda k&-E_g\end{pmatrix}\;\Rightarrow\; E(E+E_g)=\lambda^2k^2 .
\end{equation}
This is the Kane band with $\alpha=1/E_g$ and $m=\hbar^2E_g/2\lambda^2$. For numbers I take assumed values $E_g$ = 0.08 eV, $\lambda$ = 0.7 eV nm and relative permittivity 17; the results belong to this model.

\textbf{Where 15/4 comes from.} For $\eta_s\to-\infty$ every $F_j$ tends to $e^{\eta_s}$. The pressure integral is then a Bessel function, with $b=E_g/2k_BT$:
\begin{equation}
\frac{P}{k_BTN_ce^{\eta_s}}=\sqrt{\frac{2b}{\pi}}\,e^{b}K_2(b)=1+\frac{15}{8b}+O(b^{-2}).
\end{equation}
Since $1/b=2\alpha k_BT$, the correction is $\frac{15}{4}\alpha k_BT$.

For any $\eta_s$, expand $k^3\propto E^{3/2}(1+\frac32\alpha E+\dots)$. The ratio of the two terms then contains $\frac32\,\Gamma(7/2)/\Gamma(5/2)=\frac{15}{4}$, which gives your first formula. Because $(1+\alpha E)^{3/2}>1+\frac32\alpha E$ for $E>0$, that formula lies below the model's pressure at every $\eta_s$.

\textbf{Where 1/4 comes from.} At $T=0$, put $\cosh\theta=1+2u/E_g$. Then $k=(E_g/2\lambda)\sinh\theta$, and
\begin{equation}
n=\frac{1}{3\pi^2}\left(\frac{E_g}{2\lambda}\right)^3\sinh^3\theta,
\end{equation}
\begin{equation}
P=\frac{1}{3\pi^2}\left(\frac{E_g}{2\lambda}\right)^3\frac{E_g}{2}\cdot\frac18\left[\frac{\sinh4\theta}{4}-2\sinh2\theta+3\theta\right].
\end{equation}
For $u\ll E_g$ this gives $P\to\frac25nu$, the parabolic value; for $u\gg E_g$ it gives $P\to\frac14nu$.

\textbf{The linear limit in closed form.} Set $E_g=0$ at fixed $\lambda$, still at $T=0$. Now $k=u/\lambda$, so $n=u^3/3\pi^2\lambda^3$ and $P=nu/4$ at every $u$. The first integral becomes $u'=-u^2/B$ with $B=\sqrt{6\pi^2\epsilon\lambda^3}/q$, hence
\begin{equation}
u=\frac{B}{x+x_0},\quad x_0=\frac{B}{u_s},\quad
n=\frac{B^3}{3\pi^2\lambda^3(x+x_0)^3},\quad |Q_s|=\frac{\epsilon u_s^2}{qB}.
\end{equation}
So the charge grows as $(E_F-E_c)_s^2$, and the density falls as $(x+x_0)^{-3}$. For $u_s$ = 0.4 eV, $x_0$ is 10.9 nm.

\textbf{Comparison.} The first two rows are at 77 K. The last two use the $T=0$ expressions at $u_s$ = 0.4 eV, with the gapped model in the middle column and the linear limit on the right.

\begin{center}
\begin{tabular}{lcc}
Quantity & Two-function model & Limiting formula\\
\hline
$P/(k_BTN_ce^{\eta_s})$, $\eta_s\to-\infty$ & 1.332 & 1.311\\
$P/(k_BTN_c)$, $\eta_s$ = 2 & 5.935 & 5.806\\
$P/(n_su_s)$ & 0.272 & 1/4\\
$|Q_s|/q$ per square of side 10 nm & 4.11 & 3.44
\end{tabular}
\end{center}

At $\eta_s$ = 2 the first-order formula is low by 2.2 percent in $P$. In the last row the gapped model holds more charge, because at equal $u$ and $\lambda$ the gap increases $k=\sqrt{u(u+E_g)}/\lambda$. Using the finite-temperature integral at 77 K instead of $T=0$ raises the gapped model's $P$ at this $u_s$ by 0.46 percent.